# The Racah algebra of three angular momenta and its tridiagonal action

## Three spins one half

Take three spins 1/2 coupled to total spin 1/2 with fixed projection, and set $\hbar=1$. The first two spins can form $x=0$ or $x=1$, so the space has dimension two. In the basis $x=0,1$ the operator $A=(\mathbf J_1+\mathbf J_2)^2$ is $\mathrm{diag}(0,2)$. The operator $B=(\mathbf J_2+\mathbf J_3)^2$ also has eigenvalues 0 and 2.

Since $B=\tfrac32+2\mathbf J_2\cdot\mathbf J_3$ and $\mathbf J_2$ turns the singlet of spins 1 and 2 into a triplet, the element of $B$ at $x=0$ is $3/2$. The trace 2 makes the other diagonal element $1/2$. The determinant 0 makes the squared off-diagonal element $3/4$. With a suitable phase and Pauli matrices,

$$A=1-\sigma_z,\qquad B=1+\tfrac12\sigma_z+\tfrac{\sqrt3}{2}\sigma_x .$$

Hence $C=[A,B]=-i\sqrt3\,\sigma_y$ and $[A,C]=2\sqrt3\,\sigma_x$. On the other hand, $2\{A,B\}=2-2\sigma_z+2\sqrt3\,\sigma_x$, while $A^2=2A$ gives $2A^2-6A=-2+2\sigma_z$. Therefore

$$[A,C]=2\{A,B\}+2A^2-6A .$$

The double commutator has returned to a quadratic polynomial in $A$ and $B$. The number 6 is twice the sum of the four Casimirs, each equal to $3/4$.

## The general statement

Let $\mathbf J_1,\mathbf J_2,\mathbf J_3$ be mutually commuting angular momenta with sum $\mathbf J$. Write $c_i=\mathbf J_i^2$ for $i=1,2,3$, $c_4=\mathbf J^2$ and $s=c_1+c_2+c_3+c_4$. These commute with $A$ and $B$. With

$$\delta=(c_1-c_2)(c_4-c_3),\qquad \kappa=(c_3-c_2)(c_4-c_1),$$

the claim is

$$[A,C]=2\{A,B\}+2A^2-2sA+2\delta,\tag{1}$$
$$[C,B]=2\{A,B\}+2B^2-2sB+2\kappa.\tag{2}$$

The quadratic coefficients are universal numbers; the Casimirs set the linear and constant ones. Now fix $j_1,j_2,j_3,j$ and the projection of $\mathbf J$. Let $A|x\rangle=a|x\rangle$ with $a=x(x+1)$. The second claim is

$$B|x\rangle=\sqrt{g_{x+1}}\,|x+1\rangle+b_x|x\rangle+\sqrt{g_x}\,|x-1\rangle,\tag{3}$$
$$b_x=\tfrac12\left(s-a-\frac{\delta}{a}\right)\ (x>0),\qquad b_0=c_2+c_3,\tag{4}$$
$$g_x=\frac{[x^2-(j_1-j_2)^2][(j_1+j_2+1)^2-x^2][x^2-(j_3-j)^2][(j_3+j+1)^2-x^2]}{4x^2(4x^2-1)}.\tag{5}$$

Here $x$ runs in unit steps from $\max(|j_1-j_2|,|j_3-j|)$ to $\min(j_1+j_2,j_3+j)$. Each value occurs once, because $x$ and $j_3$ couple to $j$ once. Formula (5) is used above the lower edge; at that edge $g_x=0$.

One commutator serves both derivations. Let $\mathbf V$ be a vector operator under $\mathbf L$, so $[L_a,V_b]=i\epsilon_{abc}V_c$. Then $[L^2,V_b]=i\epsilon_{abc}(L_aV_c+V_cL_a)$. Moving $V_c$ to the right with $V_cL_a=L_aV_c-i\epsilon_{acd}V_d$, and using $\epsilon_{abc}\epsilon_{acd}=-2\delta_{bd}$ and $\epsilon_{abc}L_aV_c=-(\mathbf L\times\mathbf V)_b$, gives

$$[L^2,\mathbf V]=-2i\,\mathbf L\times\mathbf V-2\mathbf V.\tag{6}$$

## First derivation: from the algebra to the matrix

**Closure.** Write (6) as $-2i\mathbf W$ with $\mathbf W=\mathbf L\times\mathbf V-i\mathbf V$, again a vector operator. A second use of (6) gives

$$[L^2,[L^2,\mathbf V]]=-4\,\mathbf L\times\mathbf W+4i\mathbf W.$$

The double cross product is $[\mathbf L\times(\mathbf L\times\mathbf V)]_a=L_bL_aV_b-L^2V_a$. Reordering $L_bL_a=L_aL_b+i\epsilon_{bac}L_c$ turns this into $\mathbf L(\mathbf L\cdot\mathbf V)+i\mathbf L\times\mathbf V-L^2\mathbf V$. The middle term cancels in $\mathbf L\times\mathbf W=\mathbf L(\mathbf L\cdot\mathbf V)-L^2\mathbf V$, so

$$[L^2,[L^2,\mathbf V]]=4L^2\mathbf V+4i\mathbf L\times\mathbf V+4\mathbf V-4\mathbf L(\mathbf L\cdot\mathbf V).$$

By (6), the first three terms are $4L^2\mathbf V-2[L^2,\mathbf V]=2\{L^2,\mathbf V\}$. Thus

$$[L^2,[L^2,\mathbf V]]=2\{L^2,\mathbf V\}-4\mathbf L(\mathbf L\cdot\mathbf V).\tag{7}$$

Set $\mathbf L=\mathbf J_1+\mathbf J_2$ and $\mathbf V=\mathbf J_2$, and contract with $2\mathbf J_3$, which commutes with both. Squaring $\mathbf J_1=\mathbf L-\mathbf J_2$ and $\mathbf J=\mathbf L+\mathbf J_3$ gives

$$\ell\equiv\mathbf L\cdot\mathbf J_2=\tfrac12(A+c_2-c_1),\qquad D\equiv\mathbf L\cdot\mathbf J_3=\tfrac12(c_4-A-c_3).\tag{8}$$

Since $2\mathbf J_2\cdot\mathbf J_3=B-c_2-c_3$, equation (7) becomes

$$[A,C]=2\{A,B\}-4(c_2+c_3)A-2(A+c_2-c_1)(c_4-A-c_3).$$

The last product contributes $2A^2$, then $-2(c_4-c_3-c_2+c_1)A$, and the constant $-2(c_2-c_1)(c_4-c_3)=2\delta$. The linear terms add to $-2sA$, which proves (1). Exchanging labels 1 and 3 exchanges $A$ and $B$, turns $\delta$ into $\kappa$, and turns $[A,[A,B]]$ into $[B,[B,A]]=[C,B]$. This proves (2).

The commutator itself has a geometric meaning:

$$C=4[\mathbf J_1\cdot\mathbf J_2,\mathbf J_2\cdot\mathbf J_3]=4i\epsilon_{abc}J_{1a}J_{3b}J_{2c}=-4i\,\mathbf J_1\cdot(\mathbf J_2\times\mathbf J_3).$$

It measures the oriented volume spanned by the three vectors.

**Selection rule and diagonal.** For $x\ne x'$, relation (1) gives $[(a-a')^2-2(a+a')]B_{xx'}=0$. Because $a-a'=(x-x')(x+x'+1)$ and $2(a+a')=(x-x')^2+(x+x'+1)^2-1$, the bracket factors into

$$[(x-x')^2-1][(x+x'+1)^2-1].$$

The second factor vanishes for nonnegative labels only at $x=x'=0$, so $B$ connects only neighbours. The diagonal of (1) is $0=4ab_x+2a^2-2sa+2\delta$, which gives (4) for $a>0$. At $x=0$ it reads $0=0$. There the 12 pair has no angular momentum, the vector $\mathbf J_2$ has no diagonal element, and $b_0=c_2+c_3$.

**Off-diagonal elements.** Let $g_x=|B_{x,x-1}|^2$. Since $[C,B]=AB^2-2BAB+B^2A$, its diagonal element is

$$2\sum_{x'}(a-a')|B_{xx'}|^2=4xg_x-4(x+1)g_{x+1}.$$

The right side of (2) has the diagonal element $4ab_x+2(b_x^2+g_x+g_{x+1})-2sb_x+2\kappa$. Halving and collecting terms,

$$(2x-1)g_x-(2x+3)g_{x+1}=R_x,\qquad R_x=b_x^2+(2a-s)b_x+\kappa.\tag{9}$$

Multiply by $2x+1$ and define $G_x=(4x^2-1)g_x$. Then $G_x-G_{x+1}=(2x+1)R_x$, with $G=0$ at the lower edge. The solution is $G_x=N(x^2)/(4x^2)$, where

$$N(y)=[y^2-(2u+1)y+d^2][y^2-(2v+1)y+e^2],$$

with $u=c_1+c_2$, $v=c_3+c_4$, $d=c_1-c_2$ and $e=c_3-c_4$.

To verify it, put $y=x^2$ and $w=(x+1)^2$. Then $w-y=2x+1$, $yw=a^2$ and $y+w=2a+1$. The coefficient of $-y^3$ in $N$ is $2s+2$; that of $y^2$ is $d^2+e^2+4uv+2s+1$; the constant is $d^2e^2=\delta^2$. Subtracting $N(w)/(4w)$ from $N(y)/(4y)$ gives $-(2x+1)/4$ times

$$3a^2+4a+1-(2s+2)(2a+1)+d^2+e^2+4uv+2s+1-\frac{\delta^2}{a^2},$$

which simplifies to $3a^2-4as+d^2+e^2+4uv-\delta^2/a^2$. Inserting (4) in $R_x$ gives

$$4R_x=(s-a-\delta/a)(3a-s-\delta/a)+4\kappa=-3a^2+4as-s^2-2\delta+4\kappa+\frac{\delta^2}{a^2}.$$

The two agree if $s^2+2\delta-4\kappa=d^2+e^2+4uv$. With $s=u+v$ and $\delta=-de$, this says $(u-v)^2-(d+e)^2=4\kappa$. The left side factors into $2(c_2-c_3)\,2(c_1-c_4)$, which is $4\kappa$.

The first bracket of $N$ has roots $(j_1-j_2)^2$ and $(j_1+j_2+1)^2$: their sum is $2u+1$ and their product is $d^2$. The second bracket has the corresponding roots with $j_3,j$. This gives (5) and makes $N$ vanish at a nonzero lower edge. If the lower edge is $x=0$, then $d=e=0$ and $N$ has a double zero at $y=0$, so $N/(4y)$ still vanishes; $\delta/a$ is absent and the recurrence remains valid. A lower edge $x=1/2$ needs no division by $4x^2-1$, since no state lies below it.

Above the lower edge and up to the upper edge every factor in (5) is positive. One step beyond, a factor vanishes. The chain therefore ends, and since no link inside it is zero, the representation is irreducible. Phases chosen one after another make all off-diagonal elements positive, which is (3).

## Second derivation: from the matrix to the algebra

This road starts from rotational symmetry. Let $P_x$ project on pair angular momentum $x$. By the Wigner–Eckart theorem the vector $\mathbf J_2$ connects $x$ only to $x$ and $x\pm1$. Within one $x>0$ it is proportional to $\mathbf L$; contraction with $\mathbf L$ fixes $P_x\mathbf J_2P_x=(\ell/a)\mathbf L P_x$. From here on $\ell$ and $D$ denote the values of (8) at $A=a$. Hence

$$b_x=c_2+c_3+\frac{2\ell D}{a},$$

and multiplying out $\ell D$ from (8) reproduces (4). The case $x=0$ is as before.

**Strength of the step.** For $x\ge1$, let $n_-$, $n_0$, $n_+$ be the parts of $\mathbf J_2\cdot\mathbf J_2$ in a state $x$ that pass through $x-1$, $x$, $x+1$. Then $n_0=\ell^2/a$ and $n_-+n_0+n_+=c_2$. A second equation comes from $\mathbf J_2\cdot[A,\mathbf J_2]$, whose value is $2(x+1)n_+-2xn_-$. By (6) it also equals $-2i\mathbf J_2\cdot(\mathbf L\times\mathbf J_2)-2c_2$. Moving $\mathbf L$ to the right and using $\mathbf J_2\times\mathbf J_2=i\mathbf J_2$ gives $\mathbf J_2\cdot(\mathbf L\times\mathbf J_2)=2ic_2-i\ell$. So

$$(x+1)n_+-xn_-=c_2-\ell .$$

Eliminating $n_+$,

$$n_-=\frac{x^2c_2+x\ell-\ell^2}{x(2x+1)}.\tag{10}$$

**Coupling to the third spin.** The squared element is the value of $4M_{ab}J_{3a}J_{3b}$, where $M_{ab}=P_xJ_{2a}P_{x-1}J_{2b}P_x$. Inside one multiplet $x$, Wigner–Eckart permits

$$M_{ab}=\alpha\delta_{ab}-i\beta\epsilon_{abc}L_c+\gamma L_aL_b .$$

Contraction with $J_{3a}J_{3b}$, using $\mathbf J_3\times\mathbf J_3=i\mathbf J_3$, gives $\alpha c_3+\beta D+\gamma D^2$.

The coefficients do not depend on the third spin, so they may be found with an auxiliary one of size $t\ge x$. Total angular momenta $t+x$ and $t-x$ cannot be made from $x-1$ and $t$, so the polynomial must vanish there. The corresponding values of $D$ are $xt$ and $-x(t+1)$. Their sum is $-x$ and their product is $-x^2t(t+1)$, hence $\beta=\gamma x$ and $\alpha=-\gamma x^2$. Writing $\mu=-\gamma$,

$$g_x=4\mu\,(x^2c_3-xD-D^2).$$

The trace $M_{aa}=n_-$ equals $3\alpha+\gamma a=\mu x(2x-1)$, which fixes $\mu$. Combining this with (10),

$$g_x=\frac{4(x^2c_2+x\ell-\ell^2)(x^2c_3-xD-D^2)}{x^2(4x^2-1)}.\tag{11}$$

The second bracket is $(xj_3-D)(D+xj_3+x)$. Inserting $D$, its factors are $\tfrac12(x+j_3-j)(x+j_3+j+1)$ and $\tfrac12(x+j-j_3)(j+j_3+1-x)$. Their product is one quarter of the two $j_3,j$ factors in (5). The first bracket follows by replacing $D\to-\ell$, $j_3\to j_2$, $j\to j_1$. Thus (11) is (5).

**Closure recovered.** Between neighbours, $(a-a')^2=2(a+a')$, so the off-diagonal part of (1) holds. Its diagonal part holds by (4), including $x=0$, where $a=\delta=0$. This is true for every $j$ and projection, hence on the whole product space. Exchanging labels 1 and 3 then gives (2).

**Large angular momenta.** Formula (11) has a classical reading. When all angular momenta are large and the components of $\mathbf J_2$ and $\mathbf J_3$ perpendicular to $\mathbf L$ are not small, the terms linear in $x$ can be dropped from the brackets. They become $x^2J_{2\perp}^2$ and $x^2J_{3\perp}^2$, so $\sqrt{g_x}\approx J_{2\perp}J_{3\perp}$ at leading order. Classically, $2\mathbf J_2\cdot\mathbf J_3=2\ell D/L^2+2J_{2\perp}J_{3\perp}\cos\varphi$, where $\varphi$ is the angle between the perpendicular parts. The diagonal of $B$ carries the parallel product, and the two neighbouring steps carry the amplitude of the cosine. The approximation fails near the upper edge of the $x$ range and near a nonzero lower edge, because a perpendicular part becomes small. If the range starts at $x=0$, the perpendicular parts stay large there, but $\mathbf L$ itself is small and $4x^2-1$ in (11) cannot be replaced by $4x^2$.

## A three-dimensional example

Take $j_1=1$, $j_2=3/2$, $j_3=2$, $j=5/2$. The Casimirs are 2, 3.75, 6 and 8.75 $\hbar^2$, so $s=20.5\,\hbar^2$. Further,

$$\delta=(-1.75)(2.75)=-4.8125\,\hbar^4,\qquad\kappa=(2.25)(6.75)=15.1875\,\hbar^4.$$

The labels are $x=1/2,3/2,5/2$. At $x=1/2$, $b_x=\tfrac12(20.5-0.75+4.8125/0.75)=13.083\,\hbar^2$; the other two are 9.017 and 6.150 $\hbar^2$.

The recurrence (9) starts with $-4g_{3/2}=-62.222$, hence $g_{3/2}=15.556\,\hbar^4$. Next, $2(15.556)-6g_{5/2}=-20.729$ gives $g_{5/2}=8.640\,\hbar^4$. At the top, $4(8.640)=34.560$ already equals $R_{5/2}$, so the next element is zero. In units of $\hbar^2$,

$$B=\begin{pmatrix}13.083&3.944&0\\3.944&9.017&2.939\\0&2.939&6.150\end{pmatrix}.$$

Its eigenvalues are 3.75, 8.75 and 15.75 $\hbar^2$, that is $z(z+1)$ with $z=3/2,5/2,7/2$ the quantum number of $\mathbf J_2+\mathbf J_3$. Since $C_{x,x-1}=2xB_{x,x-1}$, the commutator $C$ has elements of size $3(3.944)=11.83$ and $5(2.939)=14.70\,\hbar^4$. Direct projection from the product space gives the same values, as the numerical output shows.

The eigenvectors $U_{xz}=\langle x|z\rangle$ are recoupling coefficients, and (3) is their three-term recurrence:

$$\sqrt{g_{x+1}}\,U_{x+1,z}+b_xU_{xz}+\sqrt{g_x}\,U_{x-1,z}=z(z+1)U_{xz},$$
$$U_{xz}=(-1)^{j_1+j_2+j_3+j}\sqrt{(2x+1)(2z+1)}\begin{Bmatrix}j_1&j_2&x\\j_3&j&z\end{Bmatrix}.$$

That the standard 6j signs go with positive square roots was tested for five sets of spins; it is not proved here.

For $z=7/2$ the coefficients are 0.816, 0.552 and 0.169, with weights 0.6667, 0.3048 and 0.0286. Large $z$ favours small $x$ here. The mean of $A$ follows from (4) with labels 1 and 3 exchanged: $\tfrac12(20.5-15.75-15.1875/15.75)=1.89\,\hbar^2$. The weights give the same number, $0.6667(0.75)+0.3048(3.75)+0.0286(8.75)\approx1.89$.

## What each derivation assumes

The first derivation obtains closure from commutators alone. It needs no basis, no finite dimension and no irreducible multiplets; the Casimirs may remain operators. Relation (1) does not even use the commutators among the components of $\mathbf J_3$, but the proof of (2) does, because there $\mathbf J_2+\mathbf J_3$ must be an angular momentum. The matrix requires more: the spectrum $x(x+1)$, one state per $x$, and a lower edge from which to sum. If $j$ is not fixed, or a multiplet occurs several times, $A$ is in general degenerate, and (3) then needs extra labels.

The second derivation assumes the multiplets and the Wigner–Eckart theorem from the start. In return it finds each $g_x$ locally, without a recurrence or a boundary condition, and shows why it factors: one bracket in (11) belongs to the coupling of $j_1$ and $j_2$ to $x$, the other to the coupling of $x$ and $j_3$ to $j$. Its proof of closure covers only spaces built from such multiplets. The two roads share (6), (8) and the exchange of labels 1 and 3, but the first reaches $g_x$ through both quadratic relations, whereas the second uses neither.

## Computed results

```
All values with hbar = 1 (squares in hbar^2)
j1, j2, j3, j = 1.0 1.5 2.0 2.5
Casimirs c1, c2, c3, c4 = 2.0 3.75 6.0 8.75
s = 20.5000 hbar^2
delta = -4.8125 hbar^4, kappa = 15.1875 hbar^4
[A,C] coefficients: A -41.0000, constant -9.6250
[C,B] coefficients: B -41.0000, constant 30.3750
x = 0.5: a = 0.7500, b_x = 13.083333, direct 13.083333 hbar^2
  R_x = -62.222222 hbar^4
x = 1.5: a = 3.7500, b_x = 9.016667, direct 9.016667 hbar^2
  R_x = -20.728889 hbar^4
x = 2.5: a = 8.7500, b_x = 6.150000, direct 6.150000 hbar^2
  R_x = 34.560000 hbar^4
x = 1.5: g_x = 15.555556 hbar^4
  sqrt(g_x) = 3.944053, direct |B| = 3.944053 hbar^2
  direct |C| = 11.832160 hbar^4
x = 2.5: g_x = 8.640000 hbar^4
  sqrt(g_x) = 2.939388, direct |B| = 2.939388 hbar^2
  direct |C| = 14.696938 hbar^4
Eigenvalues of tridiagonal B (hbar^2): 3.750000 8.750000 15.750000
Trace of tridiagonal B (hbar^2): 28.250000
z = 1.5, z(z+1) = 3.7500; recoupling coefficients by x: 0.258199 -0.611010 0.748331
z = 2.5, z(z+1) = 8.7500; recoupling coefficients by x: -0.516398 0.567367 0.641427
z = 3.5, z(z+1) = 15.7500; recoupling coefficients by x: 0.816497 0.552052 0.169031
Number of spin sets tested: 5
Largest closure/vector residual: 2.5e-13
Largest matrix-element error: 1.1e-14
Largest 6j recurrence residual: 1.8e-15
```
